# Diagrammatic Monte Carlo for the Fröhlich Polaron Energy at Zero Momentum: verification in Python

```python
"""Diagrammatic Monte Carlo for the zero-momentum Frohlich polaron.

Result under test: G(tau) = <0|exp(-H tau)|0> is a positive sum over phonon
lines, and E(tau) = -d ln G / d tau tends from above to the polaron energy E0.
Units inside the sampler: hbar = band mass = phonon frequency = 1.
A line has a start, a length l and a momentum q; O_ij is the time overlap of
two lines, and a diagram carries exp(-sum l - 0.5 sum_ij q_i.q_j O_ij).
Q = sum_j q_j O_j is the overlap-weighted momentum seen by one line.
alpha is the Frohlich coupling; E(tau) = <sum (l - 3/2)> / tau.
The improved estimator removes the exact first-order part -alpha erf(sqrt(tau)).
Errors are standard errors over independent Markov chains.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf, erfi

RATIO_CUT = 3.0   # larger line ratios are measured on existing lines
SIGMAS = 4.5      # statistical tolerance of the tests
PAIR_EVERY = 4    # steps between joint redraws of two momenta


def line_ratio(q_norm, length):
    """Momentum-averaged weight ratio of a line in the field Q."""
    a = np.clip(q_norm / np.sqrt(2 * length), 1e-8, 20.0)
    return 0.5 * np.sqrt(np.pi) * erfi(a) / a


def overlaps(start, end, top, s, e):
    """Time overlap of the interval (s, e) with every stored line."""
    result = np.minimum(end[:top], e) - np.maximum(start[:top], s)
    return np.maximum(result, 0.0, out=result)


def refresh_pair(start, end, mom, order, rng):
    """Redraw jointly the momenta of a random line i and its closest partner j.

    The factor 1/q^2 is written as an integral over u of exp(-u q^2/2)/2:
    u given q is exponential, and both momenta given u are jointly Gaussian.
    The partner is chosen from the times alone, which do not change here.
    """
    chains = order.size
    cols = np.arange(chains)
    top = max(2, int(order.max()))
    valid = order >= 2
    i = (rng.random(chains) * order).astype(int)
    over_i = overlaps(start, end, top, start[i, cols], end[i, cols])
    span = end[:top] - start[:top]
    closeness = over_i**2 / np.where(span > 0, span, 1.0)
    closeness[i, cols] = -1.0
    j = closeness.argmax(axis=0)
    over_j = overlaps(start, end, top, start[j, cols], end[j, cols])
    q_i, q_j = mom[:, i, cols], mom[:, j, cols]
    len_i, len_j = over_i[i, cols], over_j[j, cols]
    common = over_i[j, cols]
    # fields of all other lines on i and on j
    field_i = np.einsum('dij,ij->dj', mom[:, :top], over_i)
    field_j = np.einsum('dij,ij->dj', mom[:, :top], over_j)
    field_i -= q_i * len_i + q_j * common
    field_j -= q_j * len_j + q_i * common
    sq_i = np.where(valid, (q_i * q_i).sum(axis=0), 1.0)
    sq_j = np.where(valid, (q_j * q_j).sum(axis=0), 1.0)
    a = len_i + rng.exponential(1.0, chains) * 2 / sq_i
    u_j = rng.exponential(1.0, chains) * 2 / sq_j
    schur = u_j + np.maximum(len_j - common**2 / a, 0.0)
    new_j = (-(field_j - field_i * common / a) / schur
             + rng.standard_normal((3, chains)) / np.sqrt(schur))
    new_i = (-(field_i + common * new_j) / a
             + rng.standard_normal((3, chains)) / np.sqrt(a))
    k = np.nonzero(valid)[0]
    mom[:, i[k], k] = new_i[:, k]
    mom[:, j[k], k] = new_j[:, k]


def run_chains(tau, weight, draw, steps, burn, chains, rng, alpha=None):
    """Return per-chain means: order, sum of lengths, kinetic action, excess energy."""
    slots = 80
    start = np.zeros((slots, chains))
    end = np.zeros((slots, chains))
    mom = np.zeros((3, slots, chains))
    order = np.zeros(chains, dtype=int)
    length_sum = np.zeros(chains)
    total = np.zeros((4, chains))
    cols = np.arange(chains)
    for step in range(burn + steps):
        if alpha is not None and step % PAIR_EVERY == 0:
            refresh_pair(start, end, mom, order, rng)
        insert = rng.random(chains) < 0.5
        new_start, new_length, new_q = draw(chains)
        pick = (rng.random(chains) * order).astype(int)
        old_start = start[pick, cols]
        s = np.where(insert, new_start, old_start)
        l = np.where(insert, new_length, end[pick, cols] - old_start)
        q = np.where(insert, new_q, mom[:, pick, cols])
        top = max(1, int(order.max()))
        overlap = overlaps(start, end, top, s, s + l)
        field = np.einsum('dij,ij->dj', mom[:, :top], overlap)
        field -= np.where(insert, 0.0, l) * q      # a line does not act on itself
        dot = (q * field).sum(axis=0)
        inside = s + l <= tau
        boltz = np.exp(np.minimum(np.where(insert, -dot, dot), 100.0))
        ratio = boltz * np.where(insert, inside * weight / (order + 1),
                                 order / weight)
        accept = rng.random(chains) < ratio

        if step >= burn:                           # measure before the move
            total[0] += order
            total[1] += length_sum
            own = l * (q * q).sum(axis=0)
            total[2] += np.where(insert, 0.0, order * (dot + own))
            if alpha is not None:
                safe = np.where(l > 0, l, 1.0)
                r = line_ratio(np.sqrt((field * field).sum(axis=0)), safe)
                f = l - 1.5
                small = np.where(r <= RATIO_CUT, r, 0.0)
                total[3] += np.where(insert,
                                     2 * alpha * f * inside * (small - 1),
                                     2 * order * f * (r > RATIO_CUT) / tau)

        add = np.nonzero(accept & insert)[0]
        slot = order[add]
        start[slot, add] = s[add]
        end[slot, add] = s[add] + l[add]
        mom[:, slot, add] = q[:, add]
        order[add] += 1
        length_sum[add] += l[add]
        cut = np.nonzero(accept & ~insert)[0]
        last = order[cut] - 1
        hole = pick[cut]
        start[hole, cut] = start[last, cut]
        end[hole, cut] = end[last, cut]
        mom[:, hole, cut] = mom[:, last, cut]
        start[last, cut] = 0.0
        end[last, cut] = 0.0
        mom[:, last, cut] = 0.0
        order[cut] -= 1
        length_sum[cut] -= l[cut]
    return total / steps


def mean_error(values):
    return values.mean(), values.std(ddof=1) / np.sqrt(values.size)


def frohlich(alpha, tau, steps, chains, rng):
    def draw(count):
        length = 0.5 * rng.standard_normal(count) ** 2
        q = rng.standard_normal((3, count))
        size = np.abs(rng.standard_normal(count)) / np.sqrt(length)
        q *= size / np.sqrt((q * q).sum(axis=0))
        return tau * rng.random(count), length, q
    data = run_chains(tau, alpha * tau, draw, steps, 400, chains, rng, alpha)
    excess, error = mean_error(data[3])
    return -alpha * erf(np.sqrt(tau)) + excess, error, data


def tail_bound(drop, time_gap, gap):
    """Bound on E(tau2)-E0 from drop = E(tau1)-E(tau2), if E(tau1)-E0 < gap/2."""
    decay = 2 * np.exp(-gap * time_gap)
    return decay * drop / (1 - decay)


rng = np.random.default_rng(20417)

# ---- sampler against diagonalization: two modes with momenta +q0 and -q0 ----
q0, g, tau_ed, levels = 1.0, 0.8, 4.0, 15


def two_mode(coupling):
    lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
    one, num = np.eye(levels), np.diag(np.arange(levels) * 1.0)
    n_plus, n_minus = np.kron(num, one), np.kron(one, num)
    shift = lower + lower.T
    diff = n_plus - n_minus
    h = 0.5 * q0**2 * diff @ diff + n_plus + n_minus
    h = h + coupling * (np.kron(shift, one) + np.kron(one, shift))
    energies, states = np.linalg.eigh(h)
    return energies, states[0] ** 2


def log_g(coupling, tau):
    energies, w = two_mode(coupling)
    return np.log(np.sum(w * np.exp(-energies * tau)))


def ed_energy(tau):
    energies, w = two_mode(g)
    p = w * np.exp(-(energies - energies[0]) * tau)
    return np.sum(p * energies) / np.sum(p)


rate = 1 + q0**2 / 2


def draw_two_mode(count):
    q = np.zeros((3, count))
    q[0] = q0 * np.where(rng.random(count) < 0.5, 1.0, -1.0)
    return tau_ed * rng.random(count), rng.exponential(1 / rate, count), q


data = run_chains(tau_ed, 2 * g**2 * tau_ed / rate, draw_two_mode,
                  1300, 300, 2000, rng)
ed_mc, ed_err = mean_error((data[1] + data[2] - 2 * data[0]) / tau_ed)
ed_order, ed_order_err = mean_error(data[0])
ed_exact = ed_energy(tau_ed)
h_step = 1e-4
order_exact = 0.5 * g * (log_g(g + h_step, tau_ed)
                         - log_g(g - h_step, tau_ed)) / (2 * h_step)
assert abs(ed_mc - ed_exact) < SIGMAS * ed_err
assert abs(ed_order - order_exact) < SIGMAS * ed_order_err
assert ed_err < 0.01

# tail bound on the diagonalized spectrum
levels_ed, _ = two_mode(g)
gap_ed = levels_ed[1] - levels_ed[0]
early, late = ed_energy(1.5), ed_energy(tau_ed)
assert early - levels_ed[0] < gap_ed / 2
ed_bound = tail_bound(early - late, tau_ed - 1.5, gap_ed)
assert 0 <= late - levels_ed[0] <= ed_bound

# ---- joint momentum redraw: two close lines, started far from equilibrium ----
pair_count, pair_q, pair_shift = 3000, 10.0, 0.05
p_start = np.array([1.0, 1.0 + pair_shift])[:, None] * np.ones(pair_count)
p_end = p_start + 1.0
p_mom = np.zeros((3, 2, pair_count))
p_mom[0, 0], p_mom[0, 1] = pair_q, -pair_q
p_order = np.full(pair_count, 2)
kappa = 1.0 - pair_shift                         # overlap of unit-length lines
stuck_factor = np.exp(-pair_q**2 * kappa)        # removal factor of one line
samples = np.zeros(pair_count)
for sweep in range(80):
    refresh_pair(p_start, p_end, p_mom, p_order, rng)
    if sweep >= 40:
        samples += np.exp(-0.5 * (p_mom[:, 0] ** 2).sum(axis=0)) / 40
pair_mc, pair_err = mean_error(samples)
pair_exact = np.arcsin(kappa / np.sqrt(2)) / np.arcsin(kappa)
assert abs(pair_mc - pair_exact) < SIGMAS * pair_err
assert pair_err < 0.01

# ---- line ratio against direct averaging over momentum ----
l_test, f_test = 0.7, 1.1
direct = quad(lambda q: np.sqrt(2 * l_test / np.pi) * np.exp(-l_test * q * q / 2)
              * (np.sinh(q * f_test) / (q * f_test) if q > 0 else 1.0), 0, 25)[0]
assert abs(direct - line_ratio(f_test, l_test)) < 1e-8

# ---- second-order energy: line overlaps against Hamiltonian perturbation ----


def pair(x):
    return np.arcsin(x) / x - 1 if x > 1e-4 else x * x / 6


def overlap_integrand(x):
    partial = quad(pair, 0, x)[0]
    return ((1 - x * x) * pair(x) + 2 * x * partial) / (1 + x * x) ** 2


second_lines = -2 / np.pi * quad(overlap_integrand, 0, 1)[0]
nodes, weights = np.polynomial.legendre.leggauss(240)
momenta = np.sqrt(2) * np.tan(np.pi / 4 * (nodes + 1))
w = weights / 2                                 # (2/pi) d(theta)
q1, q2 = momenta[:, None], momenta[None, :]
d1, d2 = 1 + q1**2 / 2, 1 + q2**2 / 2
low = 2 + (q1 - q2) ** 2 / 2
angular = np.log1p(2 * q1 * q2 / low) / (2 * q1 * q2)
two_phonon = np.sum(w[:, None] * w[None, :] * 0.5 * (1 / d1 + 1 / d2) ** 2
                    * d1 * d2 * angular)
norm_one = np.sum(w / (1 + momenta**2 / 2))     # one-phonon admixture / alpha
second_ham = norm_one - two_phonon
assert abs(second_lines - second_ham) < 2e-5

weak = 0.3
weak_e, weak_err, _ = frohlich(weak, 8.0, 1500, 3000, rng)
weak_coeff = (weak_e + weak) / weak**2
weak_coeff_err = weak_err / weak**2
# 5e-4 allows for third and higher orders, absent from the reference
assert abs(weak_coeff - second_ham) < SIGMAS * weak_coeff_err + 5e-4
assert weak_coeff_err < 0.003

# ---- SnO2 example, rough typical values ----
mass, eps_inf, eps_static, phonon = 0.27, 4.0, 12.0, 0.090   # m_e, -, -, eV
ev = const.e
m_kg = mass * const.m_e
radius = const.hbar / np.sqrt(2 * m_kg * phonon * ev)        # m
coulomb = const.e**2 / (4 * np.pi * const.epsilon_0)
polar = 1 / eps_inf - 1 / eps_static
alpha = coulomb * polar / (2 * phonon * ev * radius)

times = (2.0, 5.0, 10.0)
runs = [frohlich(alpha, t, n, 3000, rng)
        for t, n in zip(times, (900, 1200, 2500))]
e_short, err_short, _ = runs[0]
e_mid, err_mid, _ = runs[1]
energy, err, data = runs[2]
plain, plain_err = mean_error((data[1] - 1.5 * data[0]) / times[2])
mean_order, order_err = mean_error(data[0])
virial, virial_err = mean_error(data[2] - data[0] / 2)
assert abs(plain - energy) < SIGMAS * np.hypot(plain_err, err)
assert abs(virial) < SIGMAS * virial_err
assert energy < -alpha - SIGMAS * err            # coherent-state upper bound
drop = e_short - energy + 3 * np.hypot(err_short, err)
bound = tail_bound(drop, times[2] - times[0], 1.0)
bound_half = tail_bound(drop, times[2] - times[0], 0.5)
mid_bound = tail_bound(drop, times[1] - times[0], 1.0)
noise = SIGMAS * np.hypot(err_mid, err)
assert -noise < e_mid - energy < mid_bound + noise
assert bound < 1e-3 and err < 1e-3
mev = 1e3 * phonon

# ---- sizes of neglected effects, at first order in alpha ----
cell = 0.474**2 * 0.319                          # nm^3, rough tetragonal cell
q_zone = (6 * np.pi**2 / cell) ** (1 / 3)        # 1/nm, sphere of zone volume
x_zone = q_zone * radius * 1e9
lost = 2 / np.pi * quad(lambda x: 1 / (1 + x * x), x_zone, np.inf)[0]

m_perp, m_par, eps_perp, eps_par = 0.30, 0.23, 13.5, 9.5


def direction_factor(c):
    m_dir = 1 / (c * c / m_par + (1 - c * c) / m_perp)
    eps_dir = c * c * eps_par + (1 - c * c) * eps_perp
    return np.sqrt(m_dir / mass) * (1 / eps_inf - 1 / eps_dir) / polar


anisotropy = quad(direction_factor, 0, 1)[0] - 1
soft, share = 0.035, 0.20                        # eV, share of the coupling
soft_change = share * (np.sqrt(soft / phonon) - 1)

temperature = 450.0
kt = const.k * temperature / ev
occupation = 1 / np.expm1(phonon / kt)
# absorption gives no level shift at first order: its principal value vanishes
root = np.sqrt(2)
principal = quad(lambda q: 2 / (q + root), 0, 10, weight='cauchy', wvar=root)[0]
principal += quad(lambda q: 2 / (q * q - 2), 10, np.inf)[0]
assert abs(principal) < 1e-7
thermal_shift = -alpha * occupation * mev
broadening = 2 * alpha * occupation * mev

density = 1e18                                   # cm^-3
n_si = density * 1e6
plasma = const.hbar * np.sqrt(n_si * const.e**2
                              / (const.epsilon_0 * eps_inf * m_kg)) / ev
fermi = const.hbar**2 * (3 * np.pi**2 * n_si) ** (2 / 3) / (2 * m_kg) / ev
field_mv = 1.0                                   # MV/cm
field_drop = field_mv * 1e8 * radius             # eV over one polaron radius
field_equal = phonon / radius / 1e8              # MV/cm

print("TEST MODEL, TWO MODES (phonon units)")
print(f"mode momentum {q0:.1f}, coupling {g:.1f}, time {tau_ed:.1f}")
print(f"energy sampled {ed_mc:.4f} +- {ed_err:.4f}, diagonalized {ed_exact:.4f}")
print(f"mean order sampled {ed_order:.3f} +- {ed_order_err:.3f}, "
      f"diagonalized {order_exact:.3f}")
print(f"gap {gap_ed:.4f}; residual at final time {late - levels_ed[0]:.5f}, "
      f"its bound {ed_bound:.5f}")
print("TWO CLOSE LINES WITH OPPOSITE MOMENTA (phonon units)")
print(f"unit lengths, overlap {kappa:.2f}, starting momentum {pair_q:.0f}: "
      f"single-removal factor {stuck_factor:.1e}")
print(f"after joint redraws: mean exp(-q^2/2) {pair_mc:.4f} +- {pair_err:.4f}, "
      f"formula {pair_exact:.4f}")
print("SECOND-ORDER COEFFICIENT (phonon units)")
print(f"from line overlaps {second_lines:.6f}")
print(f"from Hamiltonian perturbation {second_ham:.6f}")
print(f"sampled at alpha {weak:.1f}: {weak_coeff:.5f} +- {weak_coeff_err:.5f}")
print("SnO2 INPUTS, ROUGH")
print(f"mass {mass:.2f} m_e, phonon {mev:.0f} meV")
print(f"permittivity: high-frequency {eps_inf:.1f}, static {eps_static:.1f}")
print(f"polaron radius {radius * 1e9:.3f} nm, alpha {alpha:.4f}")
print("ENERGY AGAINST IMAGINARY TIME (phonon units)")
for t, (e, s, _) in zip(times, runs):
    print(f"time {t:4.1f}: E = {e:.5f} +- {s:.5f}; "
          f"first order {-alpha * erf(np.sqrt(t)):.5f}")
print(f"ratio cut {RATIO_CUT:.1f}; chains {data.shape[1]}")
print(f"plain estimator at last time {plain:.4f} +- {plain_err:.4f}")
print(f"variance gain of improved estimator {(plain_err / err)**2:.1f}")
print(f"mean diagram order {mean_order:.3f} +- {order_err:.3f}")
print(f"kinetic action minus half order {virial:.4f} +- {virial_err:.4f}")
print(f"second-order estimate {-alpha + second_ham * alpha**2:.5f}")
print(f"extrapolation bound, gap 1: {bound:.2e}; gap 1/2: {bound_half:.2e}")
print("POLARON ENERGY")
print(f"E0 = {energy * mev:.3f} meV, statistical error {err * mev:.3f} meV")
print(f"E0 may lie lower by at most {bound * mev:.4f} meV (gap 1)")
print("NEGLECTED EFFECTS, LEADING-ORDER SIZES")
print(f"zone radius {q_zone:.2f} 1/nm; energy beyond it {100 * lost:.1f} %")
print(f"masses {m_perp:.2f}, {m_par:.2f} m_e; static permittivities "
      f"{eps_perp:.1f}, {eps_par:.1f}")
print(f"change of binding with these values, mainly from their averages: {100 * anisotropy:+.1f} %")
print(f"{100 * share:.0f} % of coupling moved to {1e3 * soft:.0f} meV: "
      f"binding {100 * soft_change:+.1f} %")
print(f"at {temperature:.0f} K: kT {1e3 * kt:.1f} meV, "
      f"phonon occupation {occupation:.4f}")
print(f"thermal shift {thermal_shift:.1f} meV, broadening {broadening:.1f} meV")
print(f"at {density:.0e} cm^-3: plasma energy {1e3 * plasma:.1f} meV, "
      f"Fermi energy {1e3 * fermi:.1f} meV")
print(f"at {field_mv:.1f} MV/cm: energy gain over radius "
      f"{1e3 * field_drop:.1f} meV")
print(f"field where this gain equals the phonon energy {field_equal:.2f} MV/cm")
print("all assertions hold")
```

It prints:

```
TEST MODEL, TWO MODES (phonon units)
mode momentum 1.0, coupling 0.8, time 4.0
energy sampled -0.8998 +- 0.0017, diagonalized -0.9000
mean order sampled 3.018 +- 0.005, diagonalized 3.017
gap 1.0928; residual at final time 0.00816, its bound 0.01859
TWO CLOSE LINES WITH OPPOSITE MOMENTA (phonon units)
unit lengths, overlap 0.95, starting momentum 10: single-removal factor 5.5e-42
after joint redraws: mean exp(-q^2/2) 0.5897 +- 0.0026, formula 0.5877
SECOND-ORDER COEFFICIENT (phonon units)
from line overlaps -0.015920
from Hamiltonian perturbation -0.015920
sampled at alpha 0.3: -0.01599 +- 0.00019
SnO2 INPUTS, ROUGH
mass 0.27 m_e, phonon 90 meV
permittivity: high-frequency 4.0, static 12.0
polaron radius 1.252 nm, alpha 1.0648
ENERGY AGAINST IMAGINARY TIME (phonon units)
time  2.0: E = -1.03064 +- 0.00014; first order -1.01636
time  5.0: E = -1.08190 +- 0.00013; first order -1.06314
time 10.0: E = -1.08375 +- 0.00010; first order -1.06480
ratio cut 3.0; chains 3000
plain estimator at last time -1.0848 +- 0.0010
variance gain of improved estimator 115.2
mean diagram order 10.455 +- 0.009
kinetic action minus half order -0.0062 +- 0.0049
second-order estimate -1.08285
extrapolation bound, gap 1: 3.60e-05; gap 1/2: 2.04e-03
POLARON ENERGY
E0 = -97.537 meV, statistical error 0.009 meV
E0 may lie lower by at most 0.0032 meV (gap 1)
NEGLECTED EFFECTS, LEADING-ORDER SIZES
zone radius 9.38 1/nm; energy beyond it 5.4 %
masses 0.30, 0.23 m_e; static permittivities 13.5, 9.5
change of binding with these values, mainly from their averages: +1.1 %
20 % of coupling moved to 35 meV: binding -7.5 %
at 450 K: kT 38.8 meV, phonon occupation 0.1089
thermal shift -10.4 meV, broadening 20.9 meV
at 1e+18 cm^-3: plasma energy 35.7 meV, Fermi energy 13.5 meV
at 1.0 MV/cm: energy gain over radius 125.2 meV
field where this gain equals the phonon energy 0.72 MV/cm
all assertions hold
```
